\section*{When a trapped carrier spreads: comments on $E_{\mathrm{rel}}>b/2$}

One hole is shared among $M\ge 2$ equivalent sites. Site $i$ holds the share $f_i\ge 0$, and $\sum_i f_i=1$. All energies are hole energies, so a lower value means a more stable hole. The statement under comment is
\begin{equation}
\Delta E_M=E(\text{even spread})-E(\text{one site})=\left(E_{\mathrm{rel}}-\frac b2\right)\left(1-\frac1M\right).
\label{claim}
\end{equation}
The one-site state is therefore the lower of the two if and only if $E_{\mathrm{rel}}>b/2$. Here $b$ is the curvature of the electronic energy of one site as an approximate density functional gives it at fixed lattice, and $E_{\mathrm{rel}}$ is the lattice energy gained when a whole hole sits on one site.

Comments 1 to 4 use three premises: the hole cannot hop, each site has its own lattice coordinate, and no energy term couples two sites. Comment 5 adds hopping.

\subsection*{Comment 1, on ``curvature $b$''}

\textbf{Problem.} The electronic energy of one site is quadratic in $f$, equals $0$ at $f=0$ and $\varepsilon$ at $f=1$, and has second derivative $b$. Find it. Compare the functional's energy for a spread hole with the correct one, and express $b$ through orbital energies.

\textbf{Solution.} The three conditions fix the three coefficients of the quadratic:
\begin{equation}
E_{\mathrm{el}}(f)=\varepsilon f-\frac b2 f(1-f).
\label{el}
\end{equation}
The correct energy follows from the one-hole Hamiltonian of uncoupled sites, $H=\varepsilon\sum_i|i\rangle\langle i|$. In the normalised state $\sum_i c_i|i\rangle$ with $f_i=|c_i|^2$ its expectation value is $\varepsilon\sum_i f_i=\varepsilon$. Spreading costs nothing and gains nothing. The functional gives instead
\begin{equation}
\sum_iE_{\mathrm{el}}(f_i)=\varepsilon-\frac b2\left(1-\sum_if_i^2\right).
\end{equation}
The second term is the delocalisation error of this model. It vanishes for a hole on one site and equals $-(b/2)(1-1/M)$ for an even spread. For $b>0$ it rewards spreading.

The slope of Eq.~(\ref{el}) is $\varepsilon-b/2$ at $f=0$ and $\varepsilon+b/2$ at $f=1$, so $b$ is the difference of the end slopes. By Janak's theorem the derivative of the total energy with respect to an electron occupation is the orbital energy $\eta$. The electron occupation of the site orbital is $1-f$, hence $dE_{\mathrm{el}}/df=-\eta$ and
\begin{equation}
b=\eta(f=0)-\eta(f=1)\qquad\text{at fixed lattice}.
\end{equation}
A positive $b$ means that the orbital sinks as the hole enters it.

\subsection*{Comment 2, on ``relaxation energy''}

\textbf{Problem.} A site has a lattice coordinate $q$ with spring constant $k$, and the hole pulls on it with the force $gf$. Show that the relaxation energy is quadratic in $f$, and derive Eq.~(\ref{claim}).

\textbf{Solution.} The lattice part of the energy is $\frac12kq^2-gfq$. It is stationary at $q=gf/k$, where it equals
\begin{equation}
-\frac{g^2f^2}{2k}=-E_{\mathrm{rel}}f^2,\qquad E_{\mathrm{rel}}=\frac{g^2}{2k}.
\end{equation}
One factor $f$ comes from the force and the other from the displacement that the force produces. A site with half a hole thus gains a quarter of $E_{\mathrm{rel}}$, and two such sites together gain half of it.

For an even spread the lattice gain is $M\,E_{\mathrm{rel}}/M^2=E_{\mathrm{rel}}/M$. Spreading loses $E_{\mathrm{rel}}(1-1/M)$ of lattice energy and gains $(b/2)(1-1/M)$ of delocalisation error. The difference is Eq.~(\ref{claim}). The factor $1-1/M$ is common to both parts, which is why the threshold does not depend on $M$.

\subsection*{Comment 3, on ``one site or even spread''}

\textbf{Problem.} Equation~(\ref{claim}) compares two states. Show that no uneven distribution lies below both, and decide whether the one-site state is protected by a barrier.

\textbf{Solution.} Put $\lambda=E_{\mathrm{rel}}-b/2$. The total energy of any distribution is
\begin{equation}
E(f_1,\dots,f_M)=\varepsilon-\frac b2-\lambda\sum_if_i^2 .
\label{total}
\end{equation}
Since $0\le f_i\le1$, the sum obeys $\sum_if_i^2\le\sum_if_i=1$, with equality for a hole on one site. The Cauchy--Schwarz inequality gives $\sum_if_i^2\ge1/M$, with equality for the even spread. For $\lambda>0$ the minimum is the one-site state, and for $\lambda<0$ it is the even spread.

Now move a share $x$ from the occupied site to one empty site. The sum becomes $(1-x)^2+x^2$, and the energy changes by
\begin{equation}
2\lambda x(1-x).
\end{equation}
For $\lambda>0$ this path has a barrier of height $\lambda/2$ at $x=1/2$. For $\lambda<0$ the energy falls from the first step, so the one-site state is not even a local minimum. Without hopping, the comparison of energies and the test of local stability give the same threshold.

A negative $b$ makes $\lambda$ positive even when $E_{\mathrm{rel}}=0$. The functional then localises a hole that has no lattice reason to localise.

\subsection*{Comment 4, on ``the lattice follows''}

\textbf{Problem.} A calculation starts with the lattice relaxed for a hole on site 1. It alternates two steps: minimise the electronic energy at fixed lattice, then relax the lattice at fixed shares. What happens for $0<E_{\mathrm{rel}}<b/2$?

\textbf{Solution.} Scale the coordinate as $Q_i=kq_i/g$, so that $Q_i=f_i$ at full relaxation. The lattice part becomes $E_{\mathrm{rel}}\sum_i(Q_i^2-2f_iQ_i)$. At fixed $Q_i$, the condition for a minimum under $\sum_if_i=1$ is $bf_i-2E_{\mathrm{rel}}Q_i=\mu$ with the same multiplier $\mu$ on all sites. Summing over sites with $\sum_iQ_i=1$ eliminates $\mu$:
\begin{equation}
f_i-\frac1M=r\left(Q_i-\frac1M\right),\qquad r=\frac{2E_{\mathrm{rel}}}{b}.
\label{cycle}
\end{equation}
For $r<1$ and $Q_i\ge0$ all shares are positive, so the solution is admissible. The lattice step then sets $Q_i=f_i$. Each cycle multiplies the deviation from the even spread by $r$, and after $n$ cycles
\begin{equation}
f_1=\frac1M+r^n\left(1-\frac1M\right).
\end{equation}
The hole drains away geometrically, although the calculation started in the localised geometry.

As a model take six sites with an assumed relaxation energy $E_{\mathrm{rel}}=1.0$ eV and an assumed curvature $b=2.4$ eV. Then $r=0.833$. The first site keeps the share 0.861 after one cycle and 0.301 after ten, while the even spread has 0.167.

\subsection*{Comment 5, on ``hopping adds half the bandwidth''}

\textbf{Problem.} Let the hole hop between neighbouring sites with matrix element $-t$, $t>0$, one orbital per site. Find the energy gained by the even spread on a ring with an even number $M\ge4$ of sites and on the six corners of an octahedron, where each corner has four neighbours. Correct the threshold.

\textbf{Solution.} With $A_{ij}=1$ for neighbours and $0$ otherwise, the energy becomes
\begin{equation}
E=\varepsilon-\frac b2-\lambda\sum_i|c_i|^4-t\sum_{i,j}A_{ij}c_i^*c_j .
\label{hop}
\end{equation}
On the ring the hopping levels are $-2t\cos\theta$ with $\theta=2\pi n/M$. For even $M$ they run from $-2t$ to $2t$. The lowest one belongs to the even spread, and its gain $2t$ is half the width $4t$.

On the octahedron the neighbours of corner $i$ are all corners except $i$ itself and the opposite corner $\bar\imath$. Hence $(Ac)_i=S-c_i-c_{\bar\imath}$ with $S=\sum_jc_j$. Three kinds of vectors solve the eigenvalue problem:
\begin{itemize}
\item all $c_i$ equal: eigenvalue 4 of $A$, once;
\item $c_{\bar\imath}=-c_i$: eigenvalue 0, three times;
\item $c_{\bar\imath}=c_i$ with $S=0$: eigenvalue $-2$, twice.
\end{itemize}
The levels of $-tA$ run from $-4t$ to $2t$. The width is $W=6t$, and the gain is $4t$, two thirds of the width. The quantity that enters the threshold is the distance from the site energy to the lowest level, and this is half the width if the levels lie symmetrically about the site energy.

For the octahedron
\begin{equation}
\Delta E_6=\frac56\left(E_{\mathrm{rel}}-\frac b2\right)-4t,
\label{six}
\end{equation}
so the one-site state lies below the even spread if
\begin{equation}
E_{\mathrm{rel}}>\frac b2+\frac{24}5t=\frac b2+\frac45W .
\label{threshold}
\end{equation}
On the ring the same step gives $E_{\mathrm{rel}}>b/2+2tM/(M-1)$, which tends to $b/2$ plus half the width for large $M$.

With hopping the one-site state serves as a trial state, and the minimum of Eq.~(\ref{hop}) cannot lie above it. Condition~(\ref{threshold}) is therefore sufficient for the even spread not to be the ground state. Conversely, for $\lambda\le0$ the even spread minimises the $\lambda$ term and the hopping term separately, so it is the ground state.

\subsection*{Comment 6, on ``the calculation found the symmetric state''}

\textbf{Problem.} For which $\lambda$ is the even spread on the octahedron a local minimum of Eq.~(\ref{hop})?

\textbf{Solution.} Write $c_i=\sqrt{(1-s^2)/6}+s\varphi_i$ with a real normalised $\varphi$ orthogonal to the even spread. To second order in $s$,
\begin{equation}
\sum_ic_i^4=\frac16+\frac23s^2 .
\end{equation}
If $\varphi$ has eigenvalue $\alpha$ of $A$, the hopping energy rises by $(4-\alpha)ts^2$. The total change is $\left[(4-\alpha)t-\frac23\lambda\right]s^2$. The softest direction has $\alpha=0$, a shift of the hole from one corner to the opposite one. Replacing $\varphi$ by $i\varphi$ leaves $\sum_i|c_i|^4$ unchanged to second order, so such a variation raises the energy. The even spread is a local minimum for
\begin{equation}
\lambda<6t .
\end{equation}
In the window $\frac{24}5t<\lambda<6t$ the one-site state is lower, yet a downhill search that starts close enough to the symmetric state returns to it. A broken-symmetry start is needed there.

\subsection*{Comment 7, on ``the level''}

\textbf{Problem.} An acceptor lowers the hole energy by $V$ on each of its six neighbours. How far does the spurious spreading shift the level $\varepsilon(0/-)$ relative to the valence-band edge?

\textbf{Solution.} For isolated defects the level above the band edge is the energy of a free hole plus the ionised acceptor, minus that of the neutral acceptor. It is the binding energy $D$ of the hole. A free hole is spread over $M\to\infty$ sites, so its relaxation energy vanishes and its delocalisation error is $-b/2$. With a band gain $G$ its energy is $\varepsilon-b/2-G$. A hole on one neighbour has the energy $\varepsilon-V-E_{\mathrm{rel}}$, and therefore
\begin{equation}
D_1(b)=V+E_{\mathrm{rel}}-G-\frac b2 .
\end{equation}
The even spread over six neighbours has the energy $\varepsilon-V-\frac5{12}b-\frac16E_{\mathrm{rel}}-4t$, so
\begin{equation}
D_6(b)=V+\frac16E_{\mathrm{rel}}+4t-G-\frac b{12}.
\end{equation}
Take the one-site state without curvature as reference, with $V$, $G$, $t$ and $E_{\mathrm{rel}}$ unchanged. The level of the spread hole is too shallow by
\begin{equation}
\delta=D_1(0)-D_6(b)=\frac56E_{\mathrm{rel}}+\frac b{12}-4t .
\label{shift}
\end{equation}
The unknown $V$ and $G$ cancel. Forcing the hole onto one site at the same $b$ does not restore the level, because $D_1(b)$ still lies $b/2$ below $D_1(0)$: the free hole at the band edge has the delocalisation error $-b/2$, and the one-site state has none to offset it.

\subsection*{Comment 8, on the Li acceptor in MgO}

\textbf{Problem.} Li replaces Mg in rock-salt MgO and leaves one hole. The six nearest O ions form an octahedron. Use $E_{\mathrm{rel}}$ and $b$ of Comment 4 and an assumed hopping element $t=0.1$ eV. Where does the hole sit for this $b$, where for $b=0$, and what happens to the level?

\textbf{Solution.} For $b=2.4$ eV half the curvature is 1.20 eV, more than $E_{\mathrm{rel}}$. Thus $\lambda<0$, and by Comment 5 the even spread over six O ions is the ground state. By Eq.~(\ref{six}) it lies 0.567 eV below the one-site state.

For $b=0$ the same equation puts the one-site state 0.433 eV below the even spread. Moreover $\lambda=E_{\mathrm{rel}}$ exceeds $6t$, so the symmetric state is not a local minimum. The localised hole leaks a little. Take the trial amplitudes $\cos\theta$ on one O ion, $\frac12\sin\theta$ on each of its four neighbours and $0$ on the opposite ion. Equation~(\ref{hop}) then gives
\begin{equation}
\begin{aligned}
E(\theta)=\varepsilon&-E_{\mathrm{rel}}\left(\cos^4\theta+\frac14\sin^4\theta\right)\\
&-t\left(4\sin\theta\cos\theta+2\sin^2\theta\right).
\end{aligned}
\end{equation}
Its minimum between $\theta=0$ and $\theta=1/2$ leaves the share 0.988 of the hole on one ion and lies 0.0221 eV below the one-site energy.

Condition~(\ref{threshold}) turns into a limit on the curvature:
\begin{equation}
b<2\left(E_{\mathrm{rel}}-\frac{24}5t\right).
\end{equation}
Its value is 1.04 eV. Between 0.800 eV and this limit the window of Comment 6 is open, and the start geometry matters.

Equation~(\ref{shift}) makes the level of the spread hole too shallow by 0.633 eV. This is 8.1 per cent of the MgO band gap of 7.83 eV (compiled value, Miglio 2020). The hole positions, the limits and the shift are results of the model with its assumed $E_{\mathrm{rel}}$, $b$ and $t$. Within it, the same acceptor holds its hole essentially on one O ion or on all six, and the curvature of the functional decides which.